# Total and momentum-relaxation rates for unscreened piezoelectric scattering: verification in Python

```python
# Unscreened piezoelectric scattering of band electrons in a bulk zincblende
# crystal, with equipartition, elastic collisions and angle-averaged coupling.
# Result under test, counting only deflections larger than theta0:
#   total rate     G(theta0)  = Gm * ln(1/sin(theta0/2))   (diverges)
#   momentum rate  Gm(theta0) = Gm * cos(theta0/2)**2      (finite)
#   Gm = e^2 K^2 kB T / (2 pi eps hbar^2 v)
# K^2: averaged electromechanical coupling, eps: static permittivity,
# v: electron speed, k: electron wave number, q: phonon wave number.
# All internal quantities are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

e, hbar, kB = const.e, const.hbar, const.k
eps0, m0, pi = const.epsilon_0, const.m_e, np.pi
meV = 1e-3 * e

# Rough, rounded parameters in the regime of very pure n-type GaAs
mass_ratio, kappa, kappa_inf = 0.07, 13.0, 11.0
e14 = 0.16                      # C/m^2
c_l, c_t, rho = 140e9, 50e9, 5300.0
T, E = 50.0, 6 * meV
density = 1e19                  # free electrons and ionized donors, m^-3
D_ac, E_lo, E_gap = 7 * e, 36 * meV, 1.5 * e

m, eps, kT = mass_ratio * m0, kappa * eps0, kB * T
k = np.sqrt(2 * m * E) / hbar
v = hbar * k / m
v_l, v_t = np.sqrt(c_l / rho), np.sqrt(c_t / rho)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# --- Coupling from the piezoelectric tensor, in units of e14^2 ---
tensor = np.zeros((3, 3, 3))
for i, j, l in [(0, 1, 2), (0, 2, 1), (1, 0, 2),
                (1, 2, 0), (2, 0, 1), (2, 1, 0)]:
    tensor[i, j, l] = 1.0


def couplings(direction):
    """Squared longitudinal and summed transverse couplings."""
    vec = np.einsum('...i,...j,ijl->...l', direction, direction, tensor)
    longitudinal = np.sum(vec * direction, axis=-1)**2
    return longitudinal, np.sum(vec**2, axis=-1) - longitudinal


phi = 2 * pi * np.arange(32) / 32


def cone(axis, cosine):
    """Unit vectors at given cosines to an axis, for all azimuths phi."""
    axis = np.array(axis, float) / np.linalg.norm(axis)
    helper = np.eye(3)[np.argmin(abs(axis))]
    a = np.cross(axis, helper)
    a /= np.linalg.norm(a)
    b = np.cross(axis, a)
    ring = np.cos(phi)[:, None] * a + np.sin(phi)[:, None] * b
    c = np.atleast_1d(cosine)[:, None, None]
    return c * axis + np.sqrt(1 - c**2) * ring


mu, w_mu = gauss(-1, 1, 20)
sphere_l, sphere_t = couplings(cone([0, 0, 1], mu))
avg_l = 0.5 * np.sum(w_mu * sphere_l.mean(axis=1))
avg_t = 0.5 * np.sum(w_mu * sphere_t.mean(axis=1))
assert abs(avg_l - 12 / 35) < 1e-12
assert abs(avg_t - 16 / 35) < 1e-12

# --- Derived formula ---
K2 = e14**2 / eps * (12 / (35 * c_l) + 16 / (35 * c_t))
Gm = e**2 * K2 * kT / (2 * pi * eps * hbar**2 * v)

# --- Golden rule in three dimensions with a narrow energy function ---
branches = [(avg_l * e14**2, v_l), (avg_t * e14**2, v_t)]


def golden_3d(theta_min, momentum):
    kp, w_k = gauss(0.99 * k, 1.01 * k, 160)
    th, w_th = gauss(theta_min, pi, 400)
    kp, th = kp[:, None], th[None, :]
    q2 = k**2 + kp**2 - 2 * k * kp * np.cos(th)
    matrix2 = 0.0               # squared matrix element times volume
    for coupling2, speed in branches:
        omega = speed * np.sqrt(q2)
        amplitude2 = hbar / (2 * rho * omega)
        occupation = kT / (hbar * omega)
        matrix2 = matrix2 + (2 * occupation * amplitude2
                             * e**2 * coupling2 / eps**2)
    width = 0.002 * E
    dE = (hbar * kp)**2 / (2 * m) - E
    delta = np.exp(-0.5 * (dE / width)**2) / (np.sqrt(2 * pi) * width)
    weight = 1 - np.cos(th) if momentum else 1.0
    f = matrix2 * delta * weight * kp**2 * np.sin(th)
    return (2 * pi / hbar) * 2 * pi / (2 * pi)**3 * (w_k @ f @ w_th)


# Tolerance covers the finite width of the energy function
for degrees in (10, 60):
    t0 = np.radians(degrees)
    total = golden_3d(t0, False) / Gm
    moment = golden_3d(t0, True) / Gm
    assert abs(total / np.log(1 / np.sin(t0 / 2)) - 1) < 1e-3
    assert abs(moment / np.cos(t0 / 2)**2 - 1) < 1e-3
full_momentum = golden_3d(0.0, True)
assert abs(full_momentum / Gm - 1) < 1e-3

# --- Small cutoffs: integrate on the energy shell in log(theta) ---
table = []
for degrees in (10, 1, 0.1, 0.01):
    t0 = np.radians(degrees)

    def shell(s):
        th = np.exp(s)
        return th * np.sin(th) / (4 * np.sin(th / 2)**2)

    number = quad(shell, np.log(t0), np.log(pi), epsabs=1e-11)[0]
    assert abs(number - np.log(1 / np.sin(t0 / 2))) < 1e-8
    table.append((degrees, number, np.cos(t0 / 2)**2))

# --- Collision integral acting on a distribution proportional to P1 ---
khat = np.array([np.sin(0.6), 0.0, np.cos(0.6)])
out = cone(khat, mu)
change = (out[..., 2] - khat[2]).mean(axis=1)
decay = 0.5 * np.sum(w_mu * change / (1 - mu))
assert abs(decay + khat[2]) < 1e-10


# --- General rate as an integral over phonon wave number ---
def q_rate(matrix2, weight, lo, hi):
    def f(s):
        q = np.exp(s)
        return q**2 * matrix2(q) * weight(q)
    value = quad(f, np.log(lo), np.log(hi), epsabs=0,
                 epsrel=1e-9, limit=300)[0]
    return m / (2 * pi * hbar**3 * k) * value


def one(q):
    return 1.0


def elastic_loss(q):
    return q**2 / (2 * k**2)


# --- Phonon energies and Planck occupations retained ---
def inelastic(q_min, momentum):
    result = 0.0
    for coupling2, speed in branches:
        ratio = speed / v
        for emission in (0, 1):
            sign = 1 if emission else -1

            def matrix2(q):
                w = speed * q
                n = 1 / np.expm1(hbar * w / kT)
                return (e**2 * coupling2 / eps**2 * hbar
                        / (2 * rho * w) * (n + emission))

            def loss(q):
                return q**2 / (2 * k**2) + sign * q * ratio / k

            result += q_rate(matrix2, loss if momentum else one,
                             q_min, 2 * k * (1 - sign * ratio))
    return result


per_decade = (inelastic(1e-5 * k, False) - inelastic(1e-4 * k, False)) / Gm
assert abs(per_decade - np.log(10)) < 1e-3
inelastic_momentum = inelastic(1e-7 * k, True) / Gm
assert abs(inelastic_momentum - 1) < 0.05

# --- Anisotropic coupling for fixed directions of k ---
mean_compliance = avg_l / c_l + avg_t / c_t


def anisotropic(axis):
    c, w = gauss(0, 1, 20)
    l0, t0 = couplings(cone(axis, 0.0))
    l1, t1 = couplings(cone(axis, c))
    log_coefficient = (l0 / c_l + t0 / c_t).mean() / mean_compliance
    ring = (l1 / c_l + t1 / c_t).mean(axis=1)
    return log_coefficient, np.sum(2 * c * w * ring) / mean_compliance


axes = [(np.sin(a) * np.cos(b), np.sin(a) * np.sin(b), np.cos(a))
        for a in np.linspace(0, pi / 2, 17)
        for b in np.linspace(0, pi / 2, 17)]
axes.append((1, 1, 1))
aniso = np.array([anisotropic(axis) for axis in axes])
assert aniso.min() > 0.5

# --- Static Debye screening ---
qD = np.sqrt(density * e**2 / (eps * kT))
X, a = 4 * k**2, qD**2
screen_total = 0.5 * (np.log(1 + X / a) - X / (X + a))
screen_momentum = 1 - 2 * a / X * np.log(1 + X / a) + a / (X + a)


def screened(q):
    bare = sum(e**2 * g2 * kT / (eps**2 * rho * s**2 * q**2)
               for g2, s in branches)
    return bare * (q**2 / (q**2 + qD**2))**2


num_total = q_rate(screened, one, 1e-7 * k, 2 * k) / Gm
num_momentum = q_rate(screened, elastic_loss, 1e-7 * k, 2 * k) / Gm
assert abs(num_total - screen_total) < 1e-6
assert abs(num_momentum - screen_momentum) < 1e-6

# --- Competing mechanisms ---
G_def = q_rate(lambda q: D_ac**2 * kT / c_l, elastic_loss, 1e-7 * k, 2 * k)
G_imp = q_rate(lambda q: density * (e**2 / (eps * (q**2 + qD**2)))**2,
               elastic_loss, 1e-7 * k, 2 * k)
n_lo = 1 / np.expm1(E_lo / kT)
root = np.sqrt(1 + E_lo / E)
frohlich = e**2 * E_lo / (2 * eps0) * (1 / kappa_inf - 1 / kappa)
G_lo = q_rate(lambda q: frohlich * n_lo / q**2, one,
              k * (root - 1), k * (root + 1))
Nc = 2 * (m * kT / (2 * pi * hbar**2))**1.5
alpha = (1 - mass_ratio)**2 / E_gap

print("INPUTS (rough values, regime of very pure n-type GaAs)")
print(f"effective mass                   {mass_ratio:.2f} m0")
print(f"static, optical rel. permittivity {kappa:.0f}, {kappa_inf:.0f}")
print(f"piezoelectric constant e14       {e14:.2f} C/m2")
print(f"elastic constants c_l, c_t       {c_l/1e9:.0f}, {c_t/1e9:.0f} GPa")
print(f"mass density                     {rho/1000:.1f} g/cm3")
print(f"temperature                      {T:.0f} K")
print(f"electron energy                  {E/meV:.1f} meV")
print(f"electron and donor density       {density/1e6:.1e} cm^-3")
print(f"acoustic deformation potential   {D_ac/e:.1f} eV")
print(f"optical phonon energy            {E_lo/meV:.0f} meV")
print(f"band gap                         {E_gap/e:.1f} eV")
print("RESULTS")
print(f"thermal energy kT                {kT/meV:.3f} meV")
print(f"electron wave number k           {k/1e9:.4f} nm^-1")
print(f"electron speed                   {v/1000:.1f} km/s")
print(f"sound speeds v_l, v_t            {v_l/1e3:.2f}, {v_t/1e3:.2f} km/s")
print(f"average e_l^2/e14^2              {avg_l:.6f}")
print(f"average e_t^2/e14^2              {avg_t:.6f}")
print(f"coupling K^2                     {K2:.3e}")
print(f"momentum rate Gm                 {Gm/1e12:.5f} ps^-1")
print(f"3D golden-rule momentum rate/Gm  {full_momentum/Gm:.5f}")
print(f"momentum relaxation time         {1e12/Gm:.2f} ps")
print(f"single-energy mobility           {1e4*e/(m*Gm):.3e} cm2/Vs")
for degrees, number, fraction in table:
    print(f"cutoff {degrees:5.2f} deg: total/Gm {number:.4f}, "
          f"total {number*Gm/1e12:.4f} ps^-1, momentum/Gm {fraction:.8f}")
print(f"ln 10                            {np.log(10):.5f}")
print(f"inelastic total per decade of q/Gm {per_decade:.5f}")
print("NEGLECTED EFFECTS")
print(f"Debye length                     {1e9/qD:.1f} nm")
print(f"deflection at q = 1/Debye length "
      f"{np.degrees(2*np.arcsin(qD/(2*k))):.3f} deg")
print(f"screened total/Gm                {screen_total:.4f}")
print(f"screened momentum/Gm             {screen_momentum:.6f}")
print(f"largest phonon energy 2 hbar k v_l {2*hbar*k*v_l/meV:.3f} meV")
print(f"inelastic Planck momentum/Gm     {inelastic_momentum:.5f}")
print(f"anisotropic log coefficient/Gm   "
      f"{aniso[:,0].min():.3f} to {aniso[:,0].max():.3f}")
print(f"anisotropic momentum rate/Gm     "
      f"{aniso[:,1].min():.3f} to {aniso[:,1].max():.3f}")
print(f"density/effective band density   {density/Nc:.2e}")
print(f"nonparabolicity 2 alpha E        {2*alpha*E:.4f}")
print(f"level width hbar*screened total  "
      f"{hbar*Gm*screen_total/meV:.4f} meV")
print(f"deformation momentum rate        {G_def/1e12:.5f} ps^-1")
print(f"ionized-impurity momentum rate   {G_imp/1e12:.5f} ps^-1")
print(f"optical absorption total rate    {G_lo/1e12:.6f} ps^-1")
print("all good")
```

It prints:

```
INPUTS (rough values, regime of very pure n-type GaAs)
effective mass                   0.07 m0
static, optical rel. permittivity 13, 11
piezoelectric constant e14       0.16 C/m2
elastic constants c_l, c_t       140, 50 GPa
mass density                     5.3 g/cm3
temperature                      50 K
electron energy                  6.0 meV
electron and donor density       1.0e+13 cm^-3
acoustic deformation potential   7.0 eV
optical phonon energy            36 meV
band gap                         1.5 eV
RESULTS
thermal energy kT                4.309 meV
electron wave number k           0.1050 nm^-1
electron speed                   173.6 km/s
sound speeds v_l, v_t            5.14, 3.07 km/s
average e_l^2/e14^2              0.342857
average e_t^2/e14^2              0.457143
coupling K^2                     2.578e-03
momentum rate Gm                 0.03271 ps^-1
3D golden-rule momentum rate/Gm  1.00000
momentum relaxation time         30.57 ps
single-energy mobility           7.681e+05 cm2/Vs
cutoff 10.00 deg: total/Gm 2.4401, total 0.0798 ps^-1, momentum/Gm 0.99240388
cutoff  1.00 deg: total/Gm 4.7414, total 0.1551 ps^-1, momentum/Gm 0.99992385
cutoff  0.10 deg: total/Gm 7.0440, total 0.2304 ps^-1, momentum/Gm 0.99999924
cutoff  0.01 deg: total/Gm 9.3465, total 0.3057 ps^-1, momentum/Gm 0.99999999
ln 10                            2.30259
inelastic total per decade of q/Gm 2.30259
NEGLECTED EFFECTS
Debye length                     556.4 nm
deflection at q = 1/Debye length 0.981 deg
screened total/Gm                4.2608
screened momentum/Gm             0.998678
largest phonon energy 2 hbar k v_l 0.710 meV
inelastic Planck momentum/Gm     0.99892
anisotropic log coefficient/Gm   0.863 to 1.356
anisotropic momentum rate/Gm     0.972 to 1.022
density/effective band density   3.16e-04
nonparabolicity 2 alpha E        0.0069
level width hbar*screened total  0.0917 meV
deformation momentum rate        0.01127 ps^-1
ionized-impurity momentum rate   0.00792 ps^-1
optical absorption total rate    0.001803 ps^-1
all good
```
